# When hot-carrier stress is worst at equal gate and drain voltages: test program

```python
# Result under test: at fixed drain voltage Vd, hot-carrier damage in an nMOSFET
# peaks at an intermediate gate voltage Vg when single hot electrons dominate in
# a long channel, but at Vg = Vd when the field hardly falls with Vg or when
# current-driven vibrational heating of Si-H bonds dominates.
# Symbols: u = Vg - Vt (overdrive), Ec = critical field, Vc = Ec*L,
# Vdsat = saturation voltage, dV = Vd - Vdsat, ell = field decay length,
# Phi = Eth*ell/(q*mfp), r = ratio of upward to downward vibrational rates.
# Lengths are in nm, potentials in V, energies in eV, currents in mA/um.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

q = const.e
T = 300.0
kT = const.k * T / q
VSAT = 8.0e6            # cm/s
MFP = 7.0               # nm, hot-electron mean free path
E_TH = 3.0              # eV, one-electron bond breaking
E_ION = 1.3             # eV, effective impact-ionization threshold
QUANTUM = 0.25          # eV, Si-H stretching quantum
BARRIER = 2.5           # eV, ladder height
N = round(BARRIER / QUANTUM)
DECAY = 1.0e9           # 1/s, vibrational decay rate
SIGMA = 1.5e-19         # cm^2, bond excitation cross-section
DEPTH = 3.0             # nm, thickness of the current sheet


class Device:
    def __init__(self, name, L, tox, xj, mobility, Vd, Vt):
        self.name, self.L, self.tox, self.xj = name, L, tox, xj
        self.mobility, self.Vd, self.Vt = mobility, Vd, Vt
        self.Ec = 2 * VSAT / mobility * 1e-7       # V/nm
        self.Vc = self.Ec * L
        self.ell = np.sqrt(11.7 / 3.9 * tox * xj)
        self.cox = 3.9 * const.epsilon_0 / (tox * 1e-9) * 1e-4  # F/cm^2
        self.phi = E_TH * self.ell / MFP
        self.u = np.linspace(0.005, Vd - Vt, 4001)
        self.vg = self.u + Vt


def vdsat(u, Vc):
    return u * Vc / (u + Vc)


def current(d, u, Vc):
    return 0.1 * d.cox * VSAT * u**2 / (u + Vc)    # 1 A/cm = 0.1 mA/um


def slope_function(u, Vc, Vd):
    return ((u + 2*Vc) * (Vd*(u + Vc) - u*Vc)**2
            / (u * Vc**2 * (u + Vc)))


def hot_rate(d, Vc):
    return current(d, d.u, Vc) * np.exp(-d.phi / (d.Vd - vdsat(d.u, Vc)))


def excitation(I):
    return SIGMA * (I * 10) / (DEPTH * 1e-7) / q


def up_down(I):
    S = excitation(I)
    return S + DECAY * np.exp(-QUANTUM / kT), S + DECAY


def ladder_rate(I):
    up, down = up_down(I)
    return N * down * (up / down)**N


def mixed_rate(I, dV, electrons):
    # Upper estimate: bond warmed to level n, finished by one carrier that
    # holds the field energy of one or two electrons.
    up, down = up_down(I)
    total = 0.0
    for n in range(N):
        deficit = E_TH - n * QUANTUM - electrons * dV
        total = total + (up/down)**n * np.exp(-np.maximum(deficit, 0) / kT)
    return excitation(I) * total


long = Device("long", 2000.0, 15.0, 250.0, 500.0, 5.0, 0.7)
short = Device("short", 60.0, 2.0, 25.0, 250.0, 1.0, 0.3)

# Saturation current and voltage from direct integration along the channel.
for d in (long, short):
    for u in (0.3 * (d.Vd - d.Vt), d.Vd - d.Vt):
        def channel_length(j):
            end = u - 2 * j / d.Ec
            return quad(lambda V: (u - V - j/d.Ec) / j, 0, end)[0]
        jmax = u * d.Ec / 2
        j = brentq(lambda x: channel_length(x) - d.L,
                   1e-6 * jmax, jmax * (1 - 1e-9), xtol=1e-15)
        direct = 0.1 * d.cox * d.mobility * j * 1e7
        assert abs(direct / current(d, u, d.Vc) - 1) < 1e-6
        assert abs(u - 2*j/d.Ec - vdsat(u, d.Vc)) < 1e-6

# Pinched region: initial-value solution against closed forms.
peak_field, pinch = {}, {}
for d in (long, short):
    Vs = vdsat(d.u[-1], d.Vc)
    dV = d.Vd - Vs

    def reached(x, y):
        return y[0] - dV
    reached.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], y[0] / d.ell**2],
                    (0, 20 * d.ell), [0, d.Ec], events=reached,
                    rtol=1e-9, atol=1e-12)
    peak_field[d.name] = np.hypot(d.Ec, dV / d.ell)
    pinch[d.name] = d.ell * np.arcsinh(dV / (d.ell * d.Ec))
    assert abs(sol.t_events[0][0] / pinch[d.name] - 1) < 1e-5
    assert abs(sol.y_events[0][0][1] / peak_field[d.name] - 1) < 1e-5

# Long device: stationary condition against a scan of the rate.
hot_long = hot_rate(long, long.Vc)
i_long = int(np.argmax(hot_long))
u_star = brentq(lambda u: slope_function(u, long.Vc, long.Vd) - long.phi,
                0.01, long.u[-1])
assert 0 < i_long < len(long.u) - 1
assert abs(long.u[i_long] - u_star) < 0.003
end_ratio = hot_long[-1] / hot_long[i_long]

# Substrate current: position integral against its leading approximation.
B = E_ION / MFP
dV_long = long.Vd - vdsat(long.u, long.Vc)
I_long = current(long, long.u, long.Vc)
sub_formula = I_long * dV_long * np.exp(-B * long.ell / dV_long)
pick = np.arange(0, len(long.u), 10)
sub_direct = []
for i in pick:
    width = long.ell * np.arcsinh(dV_long[i] / (long.ell * long.Ec))
    x = np.linspace(0, width, 1001)
    y = np.exp(-B / (long.Ec * np.cosh(x / long.ell)))
    sub_direct.append(I_long[i] * np.sum((y[1:] + y[:-1]) / 2) * (x[1] - x[0]))
vg_sub = long.vg[np.argmax(sub_formula)]
vg_sub_direct = long.vg[pick[np.argmax(sub_direct)]]
assert abs(vg_sub - vg_sub_direct) < 0.15   # leading term of an integral

# Short device with a heated tail: the rate rises up to Vg = Vd.
min_slope = np.min(slope_function(short.u, short.Vc, short.Vd))
hot_short = hot_rate(short, short.Vc)
assert min_slope > short.phi
assert np.argmax(hot_short) == len(short.u) - 1
L_crit = brentq(lambda L: np.min(slope_function(
    short.u, short.Ec * L, short.Vd)) - short.phi, 40, 1000)
assert np.argmax(hot_rate(short, short.Ec*0.9*L_crit)) == len(short.u) - 1
assert np.argmax(hot_rate(short, short.Ec*1.1*L_crit)) < len(short.u) - 1

# Vibrational ladder: mean breaking time from the full rate matrix.
I_short = current(short, short.u, short.Vc)
dV_short = short.Vd - vdsat(short.u, short.Vc)
I_end = I_short[-1]
I_half = np.interp(short.Vd / 2, short.vg, I_short)
mp.mp.dps = 60


def matrix_rate(I):
    up, down = up_down(I)
    A = mp.zeros(N)
    for n in range(N):
        A[n, n] = (n + 1) * mp.mpf(up) + n * mp.mpf(down)
        if n + 1 < N:
            A[n, n + 1] = -(n + 1) * mp.mpf(up)
        if n > 0:
            A[n, n - 1] = -n * mp.mpf(down)
    return float(1 / mp.lu_solve(A, mp.ones(N, 1))[0])


for I in (I_half, I_end):
    up, down = up_down(I)
    # The first omitted terms are about two times r.
    assert abs(matrix_rate(I) / ladder_rate(I) - 1) < 4 * up / down
ladder_short = ladder_rate(I_short)
assert np.all(np.diff(ladder_short) > 0)
exact_end, exact_half = matrix_rate(I_end), matrix_rate(I_half)
exponent = np.log(matrix_rate(1.01*I_end) / matrix_rate(0.99*I_end))
exponent /= np.log(1.01 / 0.99)
mixed = [mixed_rate(I_short, dV_short, k) for k in (1, 2)]
for rate in mixed:
    assert np.argmax(rate) == len(short.u) - 1

# Long device: one-electron rate needed to keep its interior maximum.
ladder_long = ladder_rate(I_long)
needed = ladder_long[-1] / (1 - end_ratio)
shape = hot_long / hot_long[i_long]
assert np.argmax(ladder_long + 2*needed*shape) < len(long.u) - 1
assert np.argmax(ladder_long + 0.5*needed*shape) == len(long.u) - 1

# Short device again, with contact resistance and channel shortening.
R_CONTACT = 0.1         # V um/mA at each end, equal to 100 ohm um


def corrected(u):
    I = 0.0
    for _ in range(50):
        ui = u - I * R_CONTACT
        Vdi = short.Vd - 2 * I * R_CONTACT

        def closure(length):
            drop = Vdi - vdsat(ui, short.Ec * length)
            return (length + short.ell
                    * np.arcsinh(drop / (short.ell*short.Ec)) - short.L)
        length = brentq(closure, 0, short.L)
        new = current(short, ui, short.Ec * length)
        change = abs(new - I)
        I = 0.5 * (I + new)
    assert change < 1e-8
    return I, Vdi - vdsat(ui, short.Ec * length), length


uc = np.linspace(0.02, short.u[-1], 137)
Ic, dVc, Lc = np.array([corrected(u) for u in uc]).T
assert np.argmax(ladder_rate(Ic)) == len(uc) - 1
vgc = uc + short.Vt
hot_corrected = Ic * np.exp(-short.phi / dVc)
mixed_peaks = [vgc[np.argmax(mixed_rate(Ic, dVc, k))] for k in (1, 2)]

# Sizes of other neglected effects at Vg = Vd in the short device.
W = 1.0                  # um
a = short.L * 1e-3
geometry = (a*np.arcsinh(W/a) + W*np.arcsinh(a/W)) / (a*W)
heating = I_end*W*1e-3*short.Vd / (np.pi * 1.4e-4) * geometry
sheet = short.cox * short.u[-1] / q
dos = 2 * 0.19 * const.m_e / (np.pi * const.hbar**2) * q * 1e-4
fermi = kT * np.log(np.expm1(sheet / (dos * kT)))
action = quad(lambda x: np.sqrt(2*0.4*const.m_e*q
              * (3.1 - short.Vd*x/short.tox)) / const.hbar * 1e-9,
              0, short.tox)[0]
gate_density = short.cox*short.u[-1] * (0.2*q/const.h) * np.exp(-2*action)
gate_ratio = gate_density * a * W * 1e-8 / (I_end * W * 1e-3)

print(f"Common: T={T:.0f} K, kT={kT:.5f} eV, vsat={VSAT:.1e} cm/s")
print(f"Hot electron: path={MFP:.1f} nm, Eth={E_TH:.1f} eV, Eion={E_ION:.1f} eV")
print(f"Ladder: quantum={QUANTUM:.2f} eV, barrier={BARRIER:.1f} eV, N={N}")
print(f"Bond: decay={DECAY:.1e} 1/s, sigma={SIGMA:.1e} cm2, depth={DEPTH:.1f} nm")
for d in (long, short):
    print(f"{d.name}: L={d.L:.0f} nm, tox={d.tox:.1f} nm, xj={d.xj:.0f} nm")
    print(f"{d.name}: mobility={d.mobility:.0f} cm2/Vs, Vd={d.Vd:.1f} V, Vt={d.Vt:.1f} V")
    print(f"{d.name}: Ec={d.Ec*10:.4f} MV/cm, Vc={d.Vc:.3f} V, l={d.ell:.2f} nm")
    print(f"{d.name}: Phi={d.phi:.3f} V, Cox={d.cox*1e6:.4f} uF/cm2")
    print(f"{d.name}, Vg=Vd: Vdsat={vdsat(d.u[-1], d.Vc):.4f} V")
    print(f"{d.name}, Vg=Vd: I={current(d, d.u[-1], d.Vc):.4f} mA/um")
    print(f"{d.name}, Vg=Vd: peak field={peak_field[d.name]*10:.3f} MV/cm")
    print(f"{d.name}, Vg=Vd: pinched length={pinch[d.name]:.1f} nm")
print(f"Long: hot-electron peak Vg={u_star+long.Vt:.3f} V")
print(f"Long: hot-electron peak Vg/Vd={(u_star+long.Vt)/long.Vd:.3f}")
print(f"Long: substrate peak Vg={vg_sub:.3f} V (formula)")
print(f"Long: substrate peak Vg={vg_sub_direct:.3f} V (integral)")
print(f"Long: hot rate at Vg=Vd / peak={end_ratio:.3e}")
print(f"Long: ladder rate at Vg=Vd={ladder_long[-1]:.3e} 1/s")
print(f"Long: one-electron peak rate needed={needed:.3e} 1/s")
print(f"Short: minimum slope function={min_slope:.3f} V")
print(f"Short: heated-tail peak Vg={short.vg[np.argmax(hot_short)]:.3f} V")
print(f"Short: heated-tail critical length={L_crit:.1f} nm")
print(f"Short: hot rate Vg=Vd / Vg=Vd/2={hot_short[-1]/np.interp(short.Vd/2, short.vg, hot_short):.2f}")
print(f"Short: current at Vg=Vd/2={I_half:.4f} mA/um")
print(f"Short: excitation rate at Vg=Vd={excitation(I_end):.3e} 1/s")
print(f"Short: r at Vg=Vd={up_down(I_end)[0]/up_down(I_end)[1]:.5f}")
print(f"Short: ladder rate at Vg=Vd={exact_end:.3e} 1/s (matrix)")
print(f"Short: ladder rate at Vg=Vd={ladder_rate(I_end):.3e} 1/s (formula)")
print(f"Short: ladder rate at Vg=Vd/2={exact_half:.3e} 1/s (matrix)")
print(f"Short: ladder ratio Vg=Vd / Vg=Vd/2={exact_end/exact_half:.3e}")
print(f"Short: local current exponent={exponent:.3f}")
print(f"Short: energy deficit Eth-qVd={E_TH-short.Vd:.2f} eV={(E_TH-short.Vd)/kT:.1f} kT")
print(f"Short: mixed peaks Vg={short.vg[np.argmax(mixed[0])]:.3f}, {short.vg[np.argmax(mixed[1])]:.3f} V (1, 2 electrons)")
print(f"Corrected short: contact resistance={R_CONTACT*1000:.0f} ohm um per end")
print(f"Corrected short, Vg=Vd: I={Ic[-1]:.4f} mA/um, unpinched L={Lc[-1]:.1f} nm")
print(f"Corrected short, Vg=Vd: total contact drop={2*R_CONTACT*Ic[-1]:.3f} V")
print(f"Corrected short: ladder peak Vg={vgc[np.argmax(ladder_rate(Ic))]:.3f} V")
print(f"Corrected short: heated-tail peak Vg={vgc[np.argmax(hot_corrected)]:.3f} V")
print(f"Corrected short: mixed peaks Vg={mixed_peaks[0]:.3f}, {mixed_peaks[1]:.3f} V (1, 2 electrons)")
print(f"Neglected: heating={heating:.2f} K for W={W:.0f} um, bulk Si")
print(f"Neglected: oxide field scale Vd/tox={short.Vd/short.tox*10:.2f} MV/cm")
print(f"Neglected: Fermi energy above subband={fermi*1000:.1f} meV")
print(f"Neglected: gate tunnelling / drain current={gate_ratio:.2e}")
print("all good")
```

Running it gives:

```
Common: T=300 K, kT=0.02585 eV, vsat=8.0e+06 cm/s
Hot electron: path=7.0 nm, Eth=3.0 eV, Eion=1.3 eV
Ladder: quantum=0.25 eV, barrier=2.5 eV, N=10
Bond: decay=1.0e+09 1/s, sigma=1.5e-19 cm2, depth=3.0 nm
long: L=2000 nm, tox=15.0 nm, xj=250 nm
long: mobility=500 cm2/Vs, Vd=5.0 V, Vt=0.7 V
long: Ec=0.0320 MV/cm, Vc=6.400 V, l=106.07 nm
long: Phi=45.457 V, Cox=0.2302 uF/cm2
long, Vg=Vd: Vdsat=2.5720 V
long, Vg=Vd: I=0.3182 mA/um
long, Vg=Vd: peak field=0.231 MV/cm
long, Vg=Vd: pinched length=282.7 nm
short: L=60 nm, tox=2.0 nm, xj=25 nm
short: mobility=250 cm2/Vs, Vd=1.0 V, Vt=0.3 V
short: Ec=0.0640 MV/cm, Vc=0.384 V, l=12.25 nm
short: Phi=5.249 V, Cox=1.7266 uF/cm2
short, Vg=Vd: Vdsat=0.2480 V
short, Vg=Vd: I=0.6244 mA/um
short, Vg=Vd: peak field=0.617 MV/cm
short, Vg=Vd: pinched length=36.2 nm
Long: hot-electron peak Vg=1.646 V
Long: hot-electron peak Vg/Vd=0.329
Long: substrate peak Vg=2.351 V (formula)
Long: substrate peak Vg=2.402 V (integral)
Long: hot rate at Vg=Vd / peak=5.607e-03
Long: ladder rate at Vg=Vd=9.102e-11 1/s
Long: one-electron peak rate needed=9.153e-11 1/s
Short: minimum slope function=8.719 V
Short: heated-tail peak Vg=1.000 V
Short: heated-tail critical length=84.1 nm
Short: hot rate Vg=Vd / Vg=Vd/2=2.59
Short: current at Vg=Vd/2=0.0946 mA/um
Short: excitation rate at Vg=Vd=1.948e+07 1/s
Short: r at Vg=Vd=0.01917
Short: ladder rate at Vg=Vd=6.574e-08 1/s (matrix)
Short: ladder rate at Vg=Vd=6.849e-08 1/s (formula)
Short: ladder rate at Vg=Vd/2=6.017e-16 1/s (matrix)
Short: ladder ratio Vg=Vd / Vg=Vd/2=1.093e+08
Short: local current exponent=9.755
Short: energy deficit Eth-qVd=2.00 eV=77.4 kT
Short: mixed peaks Vg=1.000, 1.000 V (1, 2 electrons)
Corrected short: contact resistance=100 ohm um per end
Corrected short, Vg=Vd: I=0.6995 mA/um, unpinched L=24.0 nm
Corrected short, Vg=Vd: total contact drop=0.140 V
Corrected short: ladder peak Vg=1.000 V
Corrected short: heated-tail peak Vg=0.790 V
Corrected short: mixed peaks Vg=1.000, 0.955 V (1, 2 electrons)
Neglected: heating=6.40 K for W=1 um, bulk Si
Neglected: oxide field scale Vd/tox=5.00 MV/cm
Neglected: Fermi energy above subband=43.0 meV
Neglected: gate tunnelling / drain current=4.87e-08
all good
```
